# Ab initio polaron equations and their reduction to the Landau–Pekar model

An extra electron added to an insulator can bind to the lattice distortion it causes, and the direct way to compute this polaron, relaxing all atoms of a charged supercell with a semilocal density functional, fails in two ways when the polaron is many cells wide. The first is self-interaction. Take the extra electron as a charge cloud $\rho(\mathbf r)$ many cells wide, with electrostatic self-energy $E_H[\rho]=\tfrac12\iint\rho(\mathbf r)\rho(\mathbf r')/|\mathbf r-\mathbf r'|$ (Hartree atomic units throughout the algebra). The functional counts this energy. The valence electrons screen it to $E_H/\epsilon_\infty$, and the relaxed ions screen it further to $E_H/\epsilon_0$. In this continuum estimate, which ignores the exchange-correlation part, localising the electron costs kinetic energy plus the positive $E_H/\epsilon_0$, and a wide cloud spreads out. An electron does not repel itself, so the bare $E_H$ must be absent; and the fast valence electrons respond to the instantaneous position of the electron, not to its averaged cloud, so their polarisation energy does not depend on the width of a wide cloud and belongs to the band edge. The whole screened term $E_H/\epsilon_\infty$ must therefore be absent, and what remains is the attraction $-(1/\epsilon_\infty-1/\epsilon_0)E_H$ supplied by the ions. The second failure is size: the polaron interacts with its periodic images, and the resulting error depends on the functional. With the self-interaction removed, a model with a parabolic band of mass 1, $\epsilon_\infty=4$ and $\epsilon_0=20$ has a formation energy of $-0.018$ eV in a cubic cell of side 96 Å, where the isolated polaron has $-0.059$ eV. With the self-interaction left in, the image error of a fixed cloud has the opposite sign and is about four times smaller in this model. The ab initio polaron equations derived below remove the self-interaction and replace the supercell by bands, phonons and electron-phonon matrix elements of the primitive cell on a grid of wavevectors. A grid of $N$ wavevectors is equivalent to a supercell of $N$ cells with the self-interaction removed and carries the size error of that supercell (the $-0.018$ eV just quoted comes from such a grid), but only primitive-cell quantities are needed to make $N$ large, and for a wide polaron in a cubic supercell with isotropic screening the leading error can be derived and removed.

Consider a Born–von Kármán supercell of $N$ primitive cells of volume $\Omega$, with lattice vectors $\mathbf R_p$. Atom $\kappa$ of mass $M_\kappa$ in cell $p$ has Cartesian coordinate $\tau_{\kappa\alpha p}=\tau^0_{\kappa\alpha p}+\Delta\tau_{\kappa\alpha p}$. The nuclei are classical and at rest. The valence electrons have densities $n_\uparrow=n_\downarrow=n/2$, and the extra electron has spin up, orbital $\psi$ and density $\rho=|\psi|^2$, normalised to one in the supercell. The first assumption is that the valence orbitals are those of the neutral ground state at the positions $\tau$: they follow the ions but do not respond to $\rho$. With $T_s$ the valence kinetic energy, $v_{\rm ion}$ a local ionic potential and $E_{\rm ii}$ the ion-ion energy, the Kohn–Sham energy is

$$E=T_s+\langle\psi|-\tfrac12\nabla^2|\psi\rangle+\int v_{\rm ion}(n+\rho)+E_H[n+\rho]+E_{xc}[n_\uparrow+\rho,n_\downarrow]+E_{\rm ii}.$$

The Hartree energy is quadratic in the density, so $E_H[n+\rho]=E_H[n]+\int v_H[n]\rho+E_H[\rho]$ exactly, and subtracting $E_H[\rho]$ removes the Hartree self-interaction. The frozen valence density belongs with this subtraction: the valence response to $\rho$ would contribute $-(1-1/\epsilon_\infty)E_H[\rho]$ in the continuum estimate, and dropping it along with $E_H[\rho]$ removes the screened term $E_H/\epsilon_\infty$. For exchange and correlation write $E_\pm=E_{xc}[n_\uparrow\pm\rho,n_\downarrow]$ and $E_0=E_{xc}[n_\uparrow,n_\downarrow]$, and subtract half the second difference:

$$E_+-\tfrac12\,(E_+-2E_0+E_-)=E_0+\tfrac12\,(E_+-E_-)=E_0+\int v_{xc}^{\uparrow}[n]\,\rho+O(\rho^3).$$

The last step holds because $E_+-E_-$ is odd in $\rho$, so its Taylor series has no second-order term. The subtraction requires $\rho<n_\uparrow$ at every point, because $E_-$ contains the density $n_\uparrow-\rho$; the smaller $\rho$ is against $n_\uparrow$, the smaller the remainder. The program tests the orders with the spin-polarised local density approximation (VWN correlation) on a model density: halving $\rho$ divides the remainder beyond linear order by 3.98 without the subtraction and by 8.00 with it, against 4 and 8 for second and third order.

The terms without $\psi$ add up to the neutral ground-state energy $E_{\rm gs}(\tau)$, and the terms linear in $\rho$ build the Kohn–Sham potential $V(\tau)=v_{\rm ion}+v_H+v_{xc}$ of the neutral system, so $E=E_{\rm gs}(\tau)+\langle\psi|-\tfrac12\nabla^2+V(\tau)|\psi\rangle$. The second assumption is an expansion in displacements: $E_{\rm gs}$ to second order, with force constants $C$ and no linear term because $\tau^0$ is the equilibrium, and $V$ to first order. Measured from $E_{\rm gs}(\tau^0)$, with $H^0=-\tfrac12\nabla^2+V(\tau^0)$ and a compound index $i=(\kappa\alpha p)$,

$$E[\psi,\Delta\tau]=\langle\psi|H^0|\psi\rangle+\sum_i\Delta\tau_iF_i+\tfrac12\sum_{ij}\Delta\tau_iC_{ij}\Delta\tau_j,\qquad F_i=\int\rho\,\frac{\partial V}{\partial\tau_i}.$$

Since $n$ follows the ions, $\partial V/\partial\tau_i$ is the self-consistent derivative, screened by the valence electrons; $-F_i$ is the force of the extra electron on the atom. The leading omitted term, $\tfrac12\sum\Delta\tau_i\Delta\tau_j\int\rho\,\partial^2V/\partial\tau_i\partial\tau_j$, is the change of the force constants caused by the extra electron. The orbital $\psi$ must be orthogonal to the valence orbitals at $\tau$; it will be expanded in the empty states of $H^0$. The difference enters the effective Hamiltonian of the empty states through two matrix elements of $\Delta V$ to the valence bands divided by an interband energy, which is again second order in $\Delta\tau$ and is dropped with the other such terms.

A rigid shift of all atoms costs no lattice energy, while $\sum_{\kappa p}F_{\kappa\alpha p}$ need not vanish in the linearised functional, so the functional is unbounded along such shifts unless they are excluded. The centre of mass is held fixed, $\sum_{\kappa p}M_\kappa\Delta\tau_{\kappa\alpha p}=0$. With multipliers $\lambda_\alpha$, and $C$ symmetric, stationarity in $\Delta\tau$ reads $\sum_jC_{ij}\Delta\tau_j+F_i=\lambda_\alpha M_\kappa$.

To solve this, define the dynamical matrix and its orthonormal eigenvectors for $\mathbf q$ on the grid of $N$ wavevectors commensurate with the supercell:

$$D_{\kappa\alpha,\kappa'\alpha'}(\mathbf q)=\sum_p\frac{C_{\kappa\alpha0,\kappa'\alpha'p}}{\sqrt{M_\kappa M_{\kappa'}}}\,e^{i\mathbf q\cdot\mathbf R_p},\qquad D(\mathbf q)\,e_\nu(\mathbf q)=\omega_{\mathbf q\nu}^2\,e_\nu(\mathbf q).$$

Because $C_{\kappa\alpha p,\kappa'\alpha'p'}$ depends only on $\mathbf R_{p'}-\mathbf R_p$, the mass-scaled matrix $C_{ij}/\sqrt{M_iM_j}$ acting on $N^{-1/2}e_{\kappa'\alpha',\nu}e^{i\mathbf q\cdot\mathbf R_{p'}}$ returns $e^{i\mathbf q\cdot\mathbf R_p}$ times $N^{-1/2}De_\nu$. These vectors are therefore its eigenvectors with eigenvalues $\omega^2_{\mathbf q\nu}$, and they are orthonormal because $N^{-1}\sum_pe^{i(\mathbf q-\mathbf q')\cdot\mathbf R_p}=\delta_{\mathbf q\mathbf q'}$. The three zero modes are the acoustic vectors at $\mathbf q=0$, proportional to $\sqrt{M_\kappa}$. In mass-scaled variables $\sqrt{M_i}\Delta\tau_i$ the constraint says that the displacement is orthogonal to them, and the multiplier term $\lambda_\alpha M_\kappa/\sqrt{M_\kappa}$ lies entirely along them. On all other modes the equation is inverted mode by mode, giving $\Delta\tau=-C^{-1}F$ with

$$C^{-1}_{\kappa\alpha p,\kappa'\alpha'p'}=\frac1N\sum_{\mathbf q\nu}\frac{e_{\kappa\alpha,\nu}(\mathbf q)\,e^*_{\kappa'\alpha',\nu}(\mathbf q)}{\sqrt{M_\kappa M_{\kappa'}}\;\omega^2_{\mathbf q\nu}}\,e^{i\mathbf q\cdot(\mathbf R_p-\mathbf R_{p'})}.$$

Here and below every sum over $\mathbf q\nu$ omits the three zero modes.

The electron is expanded in Bloch states, $H^0\psi_{n\mathbf k}=\varepsilon_{n\mathbf k}\psi_{n\mathbf k}$, with $\psi_{n\mathbf k}=N^{-1/2}u_{n\mathbf k}e^{i\mathbf k\cdot\mathbf r}$ normalised in the supercell, $u_{n\mathbf k}$ normalised in the primitive cell, and $\psi_{n\mathbf k+\mathbf G}=\psi_{n\mathbf k}$ for reciprocal lattice vectors $\mathbf G$, so that $\mathbf k+\mathbf q$ is folded back into the zone:

$$\psi=\frac1{\sqrt N}\sum_{n\mathbf k}A_{n\mathbf k}\psi_{n\mathbf k},\qquad\frac1N\sum_{n\mathbf k}|A_{n\mathbf k}|^2=1.$$

The potential of one phonon mode and its matrix element are

$$\Delta_{\mathbf q\nu}V=\sum_{\kappa\alpha p}\frac{e_{\kappa\alpha,\nu}(\mathbf q)}{\sqrt{2M_\kappa\omega_{\mathbf q\nu}}}\,e^{i\mathbf q\cdot\mathbf R_p}\frac{\partial V}{\partial\tau_{\kappa\alpha p}},\qquad g_{mn\nu}(\mathbf k,\mathbf q)=\langle\psi_{m\mathbf k+\mathbf q}|\Delta_{\mathbf q\nu}V|\psi_{n\mathbf k}\rangle.$$

Translating $\mathbf r$ by a lattice vector $\mathbf R$ relabels the cells and multiplies $\Delta_{\mathbf q\nu}V$ by $e^{i\mathbf q\cdot\mathbf R}$. Two things follow. The matrix element $\langle\psi_{m\mathbf k'}|\Delta_{\mathbf q\nu}V|\psi_{n\mathbf k}\rangle$ vanishes unless $\mathbf k'=\mathbf k+\mathbf q$ up to $\mathbf G$. And the integrand of $g$ is lattice periodic, so the $N$ cells cancel the factor $1/N$ from the normalisation and $g$ equals the primitive-cell integral $\langle u_{m\mathbf k+\mathbf q}|e^{-i\mathbf q\cdot\mathbf r}\Delta_{\mathbf q\nu}V|u_{n\mathbf k}\rangle$, independent of $N$. This is the quantity that density-functional perturbation theory supplies.

Project the forces on a mode. By the definitions of $F$ and $\Delta_{\mathbf q\nu}V$, then the Bloch expansion and the selection rule,

$$\sum_{\kappa\alpha p}\frac{e_{\kappa\alpha,\nu}}{\sqrt{2M_\kappa\omega_{\mathbf q\nu}}}e^{i\mathbf q\cdot\mathbf R_p}F_{\kappa\alpha p}=\langle\psi|\Delta_{\mathbf q\nu}V|\psi\rangle=\frac1N\sum_{mn\mathbf k}A^*_{m\mathbf k+\mathbf q}\,g_{mn\nu}(\mathbf k,\mathbf q)\,A_{n\mathbf k}.$$

Calling this $\omega_{\mathbf q\nu}B_{\mathbf q\nu}$ defines the dimensionless phonon amplitude,

$$B_{\mathbf q\nu}=\frac1N\sum_{mn\mathbf k}A^*_{m\mathbf k+\mathbf q}\,\frac{g_{mn\nu}(\mathbf k,\mathbf q)}{\omega_{\mathbf q\nu}}\,A_{n\mathbf k}.\tag{1}$$

In $C^{-1}F$ the forces appear as $\sum e^*e^{-i\mathbf q\cdot\mathbf R_{p'}}F/\sqrt{M_{\kappa'}}$. Since $F$ is real, this is the complex conjugate of the projection times $\sqrt{2\omega}$, namely $\sqrt{2\omega}\,\omega B^*$. Using $\sqrt{2\omega}\,\omega/\omega^2=2/\sqrt{2\omega}$,

$$\Delta\tau_{\kappa\alpha p}=-\frac2N\sum_{\mathbf q\nu}B^*_{\mathbf q\nu}\,\frac{e_{\kappa\alpha,\nu}(\mathbf q)}{\sqrt{2M_\kappa\omega_{\mathbf q\nu}}}\,e^{i\mathbf q\cdot\mathbf R_p}.$$

Multiplying by $\partial V/\partial\tau_{\kappa\alpha p}$ and summing gives the polaron potential $\Delta V=-\frac2N\sum B^*_{\mathbf q\nu}\Delta_{\mathbf q\nu}V$. It is real, because $\Delta\tau$ and $\partial V/\partial\tau$ are real, so it equals its conjugate, $\Delta V=-\frac2N\sum B_{\mathbf q\nu}(\Delta_{\mathbf q\nu}V)^*$.

Stationarity of $E-\varepsilon(\langle\psi|\psi\rangle-1)$ in $\psi^*$ at fixed $\Delta\tau$ gives $(H^0+\Delta V)\psi=\varepsilon\psi$. Project on $\psi_{n\mathbf k}$ and multiply by $\sqrt N$. For a local potential $\langle\psi_{n\mathbf k}|(\Delta_{\mathbf q\nu}V)^*|\psi_{m\mathbf k'}\rangle=\langle\psi_{m\mathbf k'}|\Delta_{\mathbf q\nu}V|\psi_{n\mathbf k}\rangle^*$, which is $g^*_{mn\nu}(\mathbf k,\mathbf q)$ for $\mathbf k'=\mathbf k+\mathbf q$ and zero otherwise. The projection is $\varepsilon_{n\mathbf k}A_{n\mathbf k}-\frac2N\sum Bg^*A_{m\mathbf k+\mathbf q}=\varepsilon A_{n\mathbf k}$, that is

$$\frac2N\sum_{\mathbf qm\nu}B_{\mathbf q\nu}\,g^*_{mn\nu}(\mathbf k,\mathbf q)\,A_{m\mathbf k+\mathbf q}=(\varepsilon_{n\mathbf k}-\varepsilon)\,A_{n\mathbf k}.\tag{2}$$

Equations (1) and (2) are the ab initio polaron equations. They form a nonlinear eigenvalue problem: $A$ fixes $B$, and $B$ fixes the matrix whose lowest eigenvector is $A$. Arbitrary phases drop out. If $e_\nu(\mathbf q)\to e^{i\chi}e_\nu(\mathbf q)$, then $g$ and $B$ both gain $e^{i\chi}$, and $Bg^*$ and $B^*e$ are unchanged, so no relation between $e(\mathbf q)$ and $e(-\mathbf q)$ has to be imposed. If $\psi_{n\mathbf k}\to e^{i\theta_{n\mathbf k}}\psi_{n\mathbf k}$, the same $\psi$ has $A_{n\mathbf k}\to e^{-i\theta_{n\mathbf k}}A_{n\mathbf k}$ while $g\to e^{i(\theta_{n\mathbf k}-\theta_{m\mathbf k+\mathbf q})}g$; then $B$ is unchanged and both sides of (2) gain $e^{-i\theta_{n\mathbf k}}$.

The energies follow from the same projection. The elastic energy is $\tfrac12\Delta\tau C\Delta\tau=\tfrac12FC^{-1}F$, and

$$E_{\rm lat}=\frac1{2N}\sum_{\mathbf q\nu}\frac{2\omega\,\omega^2|B|^2}{\omega^2}=\frac1N\sum_{\mathbf q\nu}\omega_{\mathbf q\nu}|B_{\mathbf q\nu}|^2,\qquad E_{\rm int}=\sum_i\Delta\tau_iF_i=-FC^{-1}F=-2E_{\rm lat}.$$

With $E_{\rm el}=\frac1N\sum|A_{n\mathbf k}|^2(\varepsilon_{n\mathbf k}-\varepsilon_{\rm CBM})$, measured from the conduction band minimum, the formation energy relative to an electron at that minimum in the undistorted lattice is $E_f=E_{\rm el}+E_{\rm int}+E_{\rm lat}$, while the eigenvalue contains no elastic energy:

$$E_f=E_{\rm el}-E_{\rm lat},\qquad\varepsilon-\varepsilon_{\rm CBM}=E_{\rm el}-2E_{\rm lat}.$$

The program tests all of this on a one-dimensional chain of 8 cells with two unlike atoms per cell and no inversion centre, Gaussian atomic wells on a real-space grid, all 20 bands of that grid kept (there are no filled bands in this model), and random phases on every Bloch state and phonon. Iterating (1) and (2) gives a state with a participation number of 1.024 cells, $E_{\rm el}=0.074024$ eV and $E_{\rm lat}=0.213028$ eV. The formation energy $-0.139003$ eV is reproduced by direct minimisation of the real-space functional over $\psi$ and $\Delta\tau$ from a perturbed start. This value belongs to the chain of 8 cells with its mass ratio of 1:2 and is not a converged property of the infinite chain: the net force $\sum F$ of the linearised functional is not zero, so the energy depends on the masses through the centre-of-mass constraint, and it also changes strongly with the number of cells. The eigenvalue $0.074024-2(0.213028)=-0.35203$ eV is reproduced by diagonalising $H^0+\Delta V$ on the grid, and $C\Delta\tau+F$ is found proportional to the masses. The part of $V$ beyond linear order falls by 3.999 when a small displacement is halved, as a quadratic term must. At the actual displacement, at most 0.068 Å, its expectation value is 0.033 eV, about 16% of $E_{\rm lat}$. The agreement to six decimals therefore verifies the change of representation; it does not show that the linearisation is accurate for a polaron confined to one cell, and in this chain the dropped term, evaluated on the linearised solution, is about 24% of $|E_f|$.

The Landau–Pekar model comes from the long-wavelength part of $g$ in a polar crystal. Let $Z_{\kappa,\beta\alpha}$ be the Born effective charge, the dipole along $\beta$ per displacement along $\alpha$ at zero macroscopic field, and $\boldsymbol\epsilon_\infty$ the electronic dielectric tensor. To leading order in small $q$, a pattern $u_{\kappa\alpha}e^{i\mathbf q\cdot\mathbf R_p}$ carries the polarisation $\mathbf Pe^{i\mathbf q\cdot\mathbf r}$ with $P_\beta=\Omega^{-1}\sum Z_{\kappa,\beta\alpha}u_{\kappa\alpha}$. With no free charge $\nabla\cdot(\boldsymbol\epsilon_\infty\mathbf E+4\pi\mathbf P)=0$, and $\mathbf E=-i\mathbf q\phi$. Then $i\mathbf q\cdot\boldsymbol\epsilon_\infty\cdot(-i\mathbf q)\phi+4\pi i\,\mathbf q\cdot\mathbf P=0$, and with $\Lambda=\mathbf q\cdot\boldsymbol\epsilon_\infty\cdot\mathbf q$,

$$\phi=-\frac{4\pi i\,\mathbf q\cdot\mathbf P}{\Lambda},\qquad\mathbf E=-\frac{4\pi\,\mathbf q\,(\mathbf q\cdot\mathbf P)}{\Lambda}.$$

The factor $-4\pi i$ is also the Fourier transform of the point-dipole potential, whose angular and radial integrals the program checks by quadrature. The electron has charge $-1$, so its potential energy is $-\phi$. Define the real vector $z_{\kappa\alpha}=\sum_\beta q_\beta Z_{\kappa,\beta\alpha}/\sqrt{M_\kappa}$ and $c=4\pi/(\Omega\Lambda)$. For $u=e_\nu/\sqrt{2M\omega}$ one has $\mathbf q\cdot\mathbf P=z\cdot e_\nu/(\Omega\sqrt{2\omega})$, so $\Delta_{\mathbf q\nu}V=ic\,(z\cdot e_\nu)\,e^{i\mathbf q\cdot\mathbf r}/\sqrt{2\omega}$ and

$$g_{mn\nu}(\mathbf k,\mathbf q)=\frac{ic\,(z\cdot e_\nu)}{\sqrt{2\omega_{\mathbf q\nu}}}\,\langle u_{m\mathbf k+\mathbf q}|u_{n\mathbf k}\rangle.$$

This grows as $1/q$, and the overlap tends to $\delta_{mn}$ for a nondegenerate band as $q\to0$ in a smooth gauge.

The same field acts on the ions with force $\sum_\beta Z_{\kappa,\beta\alpha}E_\beta$. For mass-scaled amplitudes $\eta=\sqrt Mu$ the mass-scaled force is $-c\,z\,(z\cdot\eta)$, so $D=D_0+c\,zz^T$, with $D_0$ the zone-centre matrix at zero field. Charge neutrality $\sum_\kappa Z_\kappa=0$ makes $z$ orthogonal to the translation vectors $\sqrt{M_\kappa}$, so inverses can be taken in the optical subspace. When $g$ depends on $\mathbf q$ alone, only $\sum_\nu|g|^2/\omega$ will be needed, and the spectral form of $D^{-1}$ gives $\sum_\nu|g_\nu|^2/\omega_\nu=\tfrac12c^2\,z^TD^{-1}z$. Let $x=D^{-1}z$ and $s=z^TD_0^{-1}z$. From $D_0x+c\,z\,(z\cdot x)=z$ follows $x=D_0^{-1}z\,(1-c\,z\cdot x)$, and the scalar product with $z$ gives $z\cdot x=s/(1+cs)$. In a static macroscopic field at fixed cell shape the ions obey $D_0\eta=Z^TE/\sqrt M$, and their polarisation adds to the dielectric tensor: $\mathbf q\cdot\boldsymbol\epsilon_0\cdot\mathbf q=\Lambda+4\pi s/\Omega=\Lambda(1+cs)$. Hence, using $c/2=2\pi/(\Omega\Lambda)$,

$$\sum_\nu\frac{|g_\nu|^2}{\omega_\nu}=\frac c2\,\frac{cs}{1+cs}=\frac{2\pi}{\Omega}\left(\frac1{\mathbf q\cdot\boldsymbol\epsilon_\infty\cdot\mathbf q}-\frac1{\mathbf q\cdot\boldsymbol\epsilon_0\cdot\mathbf q}\right).$$

The mode sum depends on the cell volume and the two dielectric tensors alone. The ab initio polaron equations (1) and (2), their energies and the long-wavelength polar coupling are now in place; what remains is the reduction to the Landau–Pekar model, the finite-size correction, a worked example and the limits of the approach.
